# Why some oxide traps recover faster at low gate bias

## Definitions and conventions

Consider one hole trap in the oxide of a p-channel transistor. It has four states: 1, stable neutral; 1′, metastable neutral; 2′, metastable positive; 2, stable positive. Two kinds of step connect them.

- Charge transfer with the channel, 1↔2′ and 1′↔2. These rates depend on gate bias.
- Structural relaxation, 2′↔2 and 1′↔1. These rates are taken as independent of bias.

The rate from state \(i\) to state \(j\) is \(k_{ij}\). The emission time \(\tau_e\) is the mean time to reach 1 for the first time, starting in 2. The capture time \(\tau_c\) is the same for 1 to 2.

Energies are in eV, measured from the valence-band edge \(E_V\) at the silicon surface, and \(E_F\) is the channel Fermi level. \(F\) is the magnitude of the oxide field. Under negative gate bias the electron energy rises towards the gate, so a trap level at depth \(d\) is \(E=E_0+qFd\).

A *fixed* trap has a nearly bias-independent \(\tau_e\). In a *switching* trap, \(\tau_e\) falls steeply as \(|V_G|\) is lowered. Possessing a state 1′ does not by itself make a trap switch. Its level must come within reach of \(E_F\), and the step 1′→1 must be fast enough.

## The bias-dependent ingredient

Let \(u\) be a lattice coordinate and \(\lambda\) the relaxation energy. With equal parabolas and an electron exchanged at the band edge, set \(x=E-E_V\) and write

\[
U_+=\lambda(u-1)^2,\qquad U_0=\lambda u^2+x .
\]

Equating them cancels \(\lambda u^2\) and gives \(u^*=(\lambda-x)/2\lambda\). The barriers, each measured from its own minimum, are

\[
\varepsilon_{+\to0}=\lambda(u^*-1)^2=\frac{(\lambda+x)^2}{4\lambda},\qquad
\varepsilon_{0\to+}=\lambda u^{*2}=\frac{(\lambda-x)^2}{4\lambda}.
\]

Neutralisation takes an electron from the valence band, which is treated as full. This is only approximate in strong inversion, where \(E_F\) falls below \(E_V\). Charging needs a hole, whose relative density in the Boltzmann approximation is \(p/N_V=e^{-(E_F-E_V)/kT}\). With a common prefactor \(k_0\), which includes tunnelling to the trap,

\[
k_{+\to0}=k_0e^{-\varepsilon_{+\to0}/kT},\qquad
k_{0\to+}=k_0e^{-(E_F-E_V)/kT}e^{-\varepsilon_{0\to+}/kT}.
\]

Since \([(\lambda+x)^2-(\lambda-x)^2]/4\lambda=x\), their ratio is

\[
\frac{k_{0\to+}}{k_{+\to0}}=e^{(E-E_F)/kT}. \tag{1}
\]

A level above \(E_F\) favours the positive state.

Now let 1′ lie \(\Delta_1\) above 1, and 2′ lie \(\Delta_2\) above 2. Let \(E_T\) be the level of the pair 1/2′. With the removed electron placed at \(E_F\), the state energies are

\[
W_1=0,\quad W_{1'}=\Delta_1,\quad W_{2'}=E_F-E_T,\quad W_2=E_F-E_T-\Delta_2 .
\]

The level \(E'\) of the pair 1′/2 is defined by \(W_2-W_{1'}=E_F-E'\), and the level \(E_{12}\) of the stable pair by \(W_2-W_1=E_F-E_{12}\). Therefore

\[
E'=E_T+\Delta_1+\Delta_2,\qquad E_{12}=E_T+\Delta_2 . \tag{2}
\]

Raising \(\Delta_1\) moves \(E'\) out of reach and leaves the stable states and the route through 2′ untouched. This permits a controlled comparison.

For the structural steps, let \(B_2\) be the barrier for 2′→2 and \(B_1\) that for 1′→1:

\[
k_{2'2}=\nu e^{-B_2/kT},\quad k_{22'}=\nu e^{-(B_2+\Delta_2)/kT},\quad
k_{1'1}=\nu e^{-B_1/kT},\quad k_{11'}=\nu e^{-(B_1+\Delta_1)/kT}.
\]

## Both routes together

Write \(a=k_{22'}\), \(b=k_{21'}\), \(c=k_{2'1}+k_{2'2}\) and \(g=k_{1'1}+k_{1'2}\). Let \(T_i\) be the mean time to reach 1 from state \(i\). Each is the waiting time in \(i\) plus the mean time still needed after the next step:

\[
T_2=\frac{1+aT_{2'}+bT_{1'}}{a+b},\quad
T_{2'}=\frac{1+k_{2'2}T_2}{c},\quad
T_{1'}=\frac{1+k_{1'2}T_2}{g}.
\]

Multiply the first by \(a+b\), insert the other two, and collect \(T_2\). Since \(1-k_{2'2}/c=k_{2'1}/c\) and \(1-k_{1'2}/g=k_{1'1}/g\),

\[
\tau_e=T_2=\frac{1+a/c+b/g}{a\,k_{2'1}/c+b\,k_{1'1}/g}. \tag{3}
\]

When the metastable states are little occupied, \(a/c\) and \(b/g\) are small and the two routes add as rates, \(1/\tau_e\approx1/\tau_d+1/\tau_s\). Here \(\tau_d\) belongs to the direct route 2→2′→1 and \(\tau_s\) to the switching route 2→1′→1.

## First contribution: the direct route

Set \(b=0\) in (3):

\[
\tau_d=\frac{c+a}{a\,k_{2'1}}
=\frac1{k_{22'}}+\frac{1+e^{\Delta_2/kT}}{k_{2'1}}, \tag{4}
\]

where \(k_{2'2}/k_{22'}=e^{\Delta_2/kT}\) was used. The first term is thermal and does not depend on bias. The second does, and relative to the first it is close to \(k_{2'2}/k_{2'1}\). A fixed trap is therefore flat while \(k_{2'1}\gg k_{2'2}\): once in 2′, it is neutralised before it can relax back. A larger \(|V_G|\) raises \(E_T\), slows \(k_{2'1}\), and weakens this condition. With the parameters of the example below and classical holes, \(k_{2'1}\) falls to \(k_{2'2}\) near 11.5 MV/cm, close to breakdown. Hole confinement, weighed near the end, lowers this field to roughly 7 MV/cm, the high-bias end of the example's window.

## Second contribution: the switching route

Set \(a=0\) in (3), and use (1) for \(k_{1'2}/k_{21'}\):

\[
\tau_s=\frac{g+b}{b\,k_{1'1}}
=\frac1{k_{21'}}+\frac{1+e^{(E'-E_F)/kT}}{k_{1'1}}. \tag{5}
\]

This expression contains three separate contributions.

- \(1/k_{21'}\) is the wait for the first neutralisation.
- \(1/k_{1'1}\) is the structural floor.
- \(e^{(E'-E_F)/kT}/k_{1'1}\) is the cost of being recharged. On this route the trap returns from 1′ to 2 on average \(k_{1'2}/k_{1'1}\) times before it relaxes to 1.

In the example below, the third term causes most of the bias dependence. When it dominates,

\[
\tau_s\approx\nu^{-1}e^{(B_1+E'-E_F)/kT},
\]

and \(B_1+E'-E_F\) is the height of the 1′→1 barrier top above state 2. Lowering \(|V_G|\) raises state 2 relative to that top. On the direct route the corresponding height is \(B_2+\Delta_2\), which is constant.

If \(1/k_{21'}\) and the second term of (4) are small, the routes are equally fast at

\[
E'-E_F=kT\ln\!\left(\frac{k_{1'1}}{k_{22'}}-1\right)\approx B_2+\Delta_2-B_1 . \tag{6}
\]

## A worked transistor

Take 5 nm of SiO₂ on n-type silicon with \(3\times10^{17}\) donors per cm³, flat-band voltage \(V_{FB}=0.90\) V, and 125 °C, so \(kT=0.03431\) eV. The trap lies 0.8 nm from the channel, and 1 MV/cm therefore moves its levels by 0.08 eV. The round model parameters are \(\lambda=1.60\) eV, \(k_0=10^9\) s⁻¹, \(\nu=10^{13}\) s⁻¹, \(\Delta_2=0.40\) eV, \(B_2=0.75\) eV, \(B_1=0.85\) eV, and \(E_T=-0.85\) eV at zero field.

The switching trap has \(\Delta_1=0.35\) eV and the fixed trap \(\Delta_1=1.15\) eV; everything else is equal. By (2), their zero-field values of \(E'\) are −0.10 and 0.70 eV.

The field and Fermi level follow from one-dimensional electrostatics. With band bending \(s\) in volts and \(V_t=kT/q\), the space charge is \(\rho=q[N_D(1-e^{-s/V_t})+p_0(e^{s/V_t}-1)]\), where \(p_0\) is the hole density deep in the silicon. Multiplying Poisson's equation by the surface-directed field and integrating gives

\[
Q_s^2=2\epsilon_{Si}\int_0^s\rho\,ds',\qquad
F=\frac{Q_s}{\epsilon_{ox}},\qquad
V_G=V_{FB}-s-Ft_{ox}.
\]

The surface value of \(E_F-E_V\) is its bulk value minus \(qs\). The threshold is −0.26 V. The results are:

| \(V_G\) (V) | \(E'-E_F\), switching (eV) | \(\tau_e\) fixed (s) | \(\tau_e\) switching (s) |
|---:|---:|---:|---:|
| −3.5 | 0.526 | 36.3 | 36.2 |
| −2.5 | 0.346 | 36.1 | 28.6 |
| −2.0 | 0.252 | 36.1 | 7.21 |
| −1.5 | 0.155 | 36.0 | 0.521 |
| −1.0 | 0.049 | 36.0 | 0.0297 |
| −0.5 | −0.085 | 36.0 | 0.00633 |

From −3.5 to −0.5 V the switching trap speeds up by a factor of about 5700, and the fixed trap by 0.6 %.

**Direct route.** Its thermal term is \(1/k_{22'}=36.03\) s. At −3.5 V the fixed trap needs 36.26 s, so the second term of (4) is 0.23 s and \(k_{2'2}/k_{2'1}\approx0.006\). With classical holes, the condition for flatness holds throughout this window.

**Switching route at −1.5 V.** The floor is \(1/k_{1'1}=5.745\) ms. The Fermi factor is \(e^{0.1547/0.03431}\approx91\), so the recharging term is about 0.52 s. It outweighs the floor by the same factor of 91 and sets the emission time.

**Switching route at −0.5 V.** The Fermi factor is now \(e^{-0.0847/0.03431}=0.085\), and \(1/k_{21'}=0.095\) ms. Then

\[
\tau_s=0.095+5.745\,(1+0.085)\approx6.33\ \text{ms}.
\]

The floor supplies about 91 % of this time. Lowering \(E'\) further can save at most the small remainder. As a test, 4000 random trajectories at this bias gave \(6.26\pm0.10\) ms (one standard error).

**Switching route at −3.5 V.** The Fermi factor is about \(4.5\times10^6\), which makes \(\tau_s\approx2.6\times10^4\) s. The route exists but carries only about 0.1 % of the emission, so the switching trap looks fixed there.

**The fixed trap at −0.5 V.** Its \(E'-E_F\) is still 0.715 eV. The recharging term alone is then about \(6.5\times10^6\) s, against 36 s for the direct route.

## Where the curve bends, and how steeply it falls

Equation (6) gives \(0.03431\ln(36.03/0.005745-1)=0.300\) eV, which is also \(0.75+0.40-0.85\) eV. The computed routes are equal at \(V_G=-2.25\) V, where \(E'-E_F=0.300\) eV. Emission thus accelerates well before \(E'\) reaches \(E_F\). Raising \(\Delta_1\) by 0.10 eV, with \(B_1\) held fixed, moves this point to −1.73 V.

To find the slope, differentiate \(1/\tau_e=1/\tau_d+1/\tau_s\) with \(\tau_d\) constant. This gives \(d\tau_e/\tau_e^2=d\tau_s/\tau_s^2\), or \(d\ln\tau_e=(\tau_e/\tau_s)\,d\ln\tau_s\). Neglecting \(1/k_{21'}\) in (5),

\[
\frac{d\ln\tau_e}{dV_G}=\frac{\tau_e}{\tau_s}\,
\frac{1}{1+e^{-(E'-E_F)/kT}}\,
\frac1{kT}\frac{d(E'-E_F)}{dV_G}. \tag{7}
\]

The first factor is the share of emission taking the switching route. At −1.75 V it is 0.942, the middle factor is nearly one, and the level moves by 0.195 eV per volt. The result is \(0.942\times0.195/(0.03431\times2.303)\approx2.3\) decades per volt, in agreement with the slope of the computed emission times.

The level motion has two causes. Between −2.5 and −0.5 V, the falling oxide field lowers \(E'\) by 0.299 eV, and the rise of \(E_F\) above the surface band edge adds 0.132 eV. The field thus supplies 69 % of the motion. The balance changes with bias. From −3.5 to −3.0 V the parts are 0.078 and 0.011 eV. From −1.0 to −0.5 V they are 0.070 and 0.064 eV, because the surface Fermi level is freer to move near threshold.

## Losing charge is not the same as reaching state 1

On the switching route the trap leaves 1′ for 1 once, so \(k_{1'1}\) times the mean total stay in 1′ equals one. That stay is \(1/k_{1'1}\). Subtracting it from (5) gives the mean time spent charged:

\[
\tau_q=\frac1{k_{21'}}+\frac{e^{(E'-E_F)/kT}}{k_{1'1}}. \tag{8}
\]

At −0.5 V this is 0.58 ms, against 6.33 ms to reach state 1. At this bias \(E'\) lies well below \(E_F\) and charge transfer is fast, so most of the charge disappears long before the trap has relaxed.

A pulse separates the two events. Start in state 2, hold −0.5 V for 1 ms, then return to −2.5 V for 50 μs. For comparison, add a *blocked* trap, equal to the switching trap except that \(B_1=1.40\) eV.

| Trap | charged after pulse | in state 1 after pulse | charged after return |
|---|---:|---:|---:|
| fixed | 1.000 | 0.000 | 1.000 |
| switching | 0.069 | 0.136 | 0.864 |
| blocked | 0.078 | 0.000 | 1.000 |

With classical holes, the blocked trap loses 92 % of its charge, down to the Fermi occupation \(1/(1+e^{0.0847/0.03431})=0.078\) of the pair 1′/2. All of it returns, to the digits shown. The switching trap recovers lastingly with probability 0.136, the part that reached state 1. Lasting here means until the next capture, which at −2.5 V takes 32 s on average.

The blocked trap also shows that a low \(E'\) can delay arrival in state 1. At −0.5 V it needs 457 s, compared with 36 s for the fixed trap. It spends most of its time parked in 1′, from which the direct route cannot start.

## What capture must then do

Exchanging the roles of 1 and 2 in the single-route result gives, for an intermediate state \(m\) and \(S=k_{m1}+k_{m2}\),

\[
\tau_e=\frac{k_{2m}+S}{k_{2m}k_{m1}},\qquad
\tau_c=\frac{k_{1m}+S}{k_{1m}k_{m2}}.
\]

If \(k_{1m}\) and \(k_{2m}\) are much smaller than \(S\), division and detailed balance give

\[
\frac{\tau_c}{\tau_e}=\frac{k_{2m}k_{m1}}{k_{1m}k_{m2}}
=e^{(W_2-W_1)/kT}=e^{-(E_{12}-E_F)/kT}. \tag{9}
\]

The ratio is the same for both routes, so the route that dominates emission also dominates capture.

At −2.0 V, \(E_{12}-E_F=0.2524-0.35=-0.0976\) eV and (9) predicts 17.2. The fixed trap gives \(620/36.05=17.2\), and the switching trap \(124/7.207=17.2\). The fixed trap places the whole Fermi factor in \(\tau_c\), which rises from 0.215 s at −3.5 V to \(1.07\times10^4\) s at −1.5 V. In the switching trap \(\tau_c\) levels off, at 153 s for −1.5 V and 156 s for −1.0 V. The limit is the thermal step 1→1′, with \(1/k_{11'}=5.745\ \text{ms}\times e^{0.35/0.03431}\approx155\) s. At −0.5 V \(\tau_c\) rises to 185 s, because about one visit to 1′ in six ends with a return to 1 before the trap is charged.

Equation (9) fails once 1′ is appreciably occupied. For the switching trap it overestimates the ratio by about a quarter at −1.0 V and by a factor of about ten at −0.5 V.

## Neglected effects, weighed

**Hole confinement and degeneracy.** This is the largest correction estimated here. A triangular-well estimate with a hole mass of 0.29 electron masses normal to the surface and about 2 in the plane (chosen to reproduce \(N_V\)), at unchanged oxide field, raises \(E'-E_F\) by 0.20, 0.10 and 0.05 eV at −3.5, −1.5 and −0.5 V. At −1.5 V the switching emission time grows from 0.52 to 8.1 s, a factor of about 16; a self-consistent well with the same masses gives about 15 s at unchanged oxide field and about 8 s at unchanged gate voltage. At −0.5 V it grows from 6.3 to 8.1 ms, or to about 8.7 ms if \(k_{21'}\) is also taken from the lowest subband, which raises \(1/k_{21'}\) to about 0.6 ms. The pulse table changes with it: the blocked trap then keeps about a third of its charge after the pulse, and the switching trap reaches state 1 with probability near 0.07. The drop across the window remains above three decades, but it occurs at lower \(|V_G|\). The 0.10 eV change of \(\Delta_1\) above suggests a displacement of roughly half a volt. Lighter in-plane masses, 0.4 to 0.65 for the heavy holes, enlarge the effect: 12 to 16 s at \(V_G=-1.5\) V and a displacement near 0.7 V.

Confinement also limits the flatness of the fixed trap. The highest valence states then lie a few tenths of an eV below the classical band edge, which slows \(k_{2'1}\). At −3.5 V the fixed trap's emission time grows from 36 s to roughly 50–100 s, depending on the hole masses, on how the charge-transfer rate is modelled, and on whether the gate voltage or the oxide field is held fixed. Between −2.5 and −0.5 V it stays flat within a few per cent.

**Charge-transfer prefactor.** Including electrons from states below the band edge multiplies \(k_{21'}\) by 2.6 at −0.5 V. Nuclear tunnelling with a single 60 meV phonon gives about 2 for a level at the band edge. Such increases matter little for \(\tau_e\): multiplying \(k_0\) by ten changes the switching emission time at −1.5 V by 0.14 %, because \(1/k_{21'}\) is a small part of (5). A much smaller \(k_0\) would matter, since \(1/k_{21'}\) and the second term of (4) both grow as \(1/k_0\). At \(k_0=10^7\) s⁻¹ the first would be 9.5 ms at −0.5 V, longer than the structural floor. The second would be about 23 s at −3.5 V, and the fixed trap would no longer be flat across the window. The charged time (8) is more sensitive near threshold, where \(1/k_{21'}\) supplies 16 % of it.

**Other reservoirs.** For 2→1′ in the switching trap, conduction-band electrons contribute of the order of \(10^{-9}\) of the valence-band rate at −0.5 V. A rough tunnelling estimate puts the gate below one millionth of the channel rate at −3.5 V. The gate's share would grow in a thinner oxide.

**Gate depletion.** For \(10^{20}\) acceptors per cm³ in the polysilicon, it takes about 0.15 V at −3.5 V, where both emission curves are flat. On the steep part of the switching curve it takes less, about 0.05 V at −2.0 V, which shortens the emission time there by about a fifth.

## Beside a real device

The example resembles an input/output transistor with a thick gate oxide. Its 6.8 MV/cm at −3.5 V belongs to accelerated stress, not to normal use. The trap energies are model values, and real oxide traps are widely distributed. A change of 0.1 eV in \(B_1\) alone changes the floor by \(e^{0.1/0.03431}\approx18\), so the millisecond value should not be read as a material constant. Real inversion layers break the assumption of classical holes, which changes the switching emission time at −1.5 V by more than a factor of ten, as estimated above.

Lowering the gate bias speeds lasting recovery for traps whose \(E'\) comes within reach and whose \(B_1\) is low. In this model, with classical holes, it does nearly nothing for the fixed trap. For the blocked trap it hides charge that returns with the bias, provided the time at low bias is much shorter than the trap needs to reach state 1. That time is 457 s at −0.5 V, but only about 45 s at −1.0 V. These statements cover the window down to −0.5 V. Below threshold \(E_F\) rises further at the surface, and the fixed trap's flatness has not been established there. The numerical output lists the remaining biases and intermediate values.

## Numbers as computed

```
T = 398.15 K, kT = 0.03431 eV
oxide 5.0 nm, trap depth 0.8 nm
donors 3.0e+17 cm^-3, flat band 0.90 V, gap 1.10 eV
Nc 4.281e+19, Nv 4.052e+19 cm^-3; threshold -0.260 V
lambda 1.60 eV, k0 1e+09 1/s, nu 1e+13 1/s
zero-field level 1/2' -0.85 eV
Delta2 0.40 eV, barrier 2'->2 0.75 eV
switching: Delta1 0.35, barrier 1'->1 0.85, E' at zero field -0.10 eV
fixed: Delta1 1.15, barrier 1'->1 0.85, E' at zero field 0.70 eV
blocked: Delta1 0.35, barrier 1'->1 1.40, E' at zero field -0.10 eV
1/k22' = 36.03 s
1/k1'1 switching = 5.745 ms
1/k21' switching at -0.5 V = 0.0953 ms
VG(V) F(MV/cm) EF-EV(eV) E'-EF switching, fixed (eV)
 -3.5  6.772 -0.0842  0.5260  1.3260
 -3.0  5.794 -0.0733  0.4368  1.2368
 -2.5  4.820 -0.0603  0.3459  1.1459
 -2.0  3.852 -0.0442  0.2524  1.0524
 -1.5  2.894 -0.0232  0.1547  0.9547
 -1.0  1.956  0.0078  0.0487  0.8487
 -0.5  1.083  0.0713 -0.0847  0.7153
VG(V) emission fixed, switching; charged time sw.; capture fixed, sw. (s)
 -3.5 36.26 36.21 36.21 0.215 0.215
 -3.0 36.13 35.47 35.47 2.88 2.83
 -2.5 36.07 28.57 28.56 40.7 32.2
 -2.0 36.05 7.207 7.203 620 124
 -1.5 36.04 0.521 0.5154 1.07e+04 153
 -1.0 36.04 0.02974 0.024 2.35e+05 156
 -0.5 36.03 0.006327 0.0005825 1.14e+07 185
emission ratio -3.5/-0.5 V: switching 5723, fixed 1.0063
blocked trap: time to reach 1 at -0.5 V = 457 s
routes equal at -2.253 V, E'-EF 0.3000 eV (formula 0.3000 eV)
Delta1 raised to 0.45 eV: equal at -1.728 V
slope at -1.75 V: 2.319 decades/V (formula 2.320)
there: level moves 0.1951 eV/V, switching-route share 0.9422
level motion -2.5 to -0.5 V: field 0.2989 eV, Fermi 0.1316 eV
trajectories at -0.5 V: 6.260 +- 0.099 ms
largest error of adding route rates: 0.02 %
pulse 1 ms at -0.5 V, then 50 us at -2.5 V (probabilities)
switching: charged 0.0685, in state 1 0.1359, charged after return 0.8640
fixed: charged 1.0000, in state 1 0.0000, charged after return 1.0000
blocked: charged 0.0782, in state 1 0.0000, charged after return 1.0000
Fermi occupation of the 1'/2 pair at -0.5 V: 0.0782
confinement: VG(V), rise of E'-EF (eV), switching emission (s)
 -3.5 0.1981 36.26
 -1.5 0.1027 8.076
 -0.5 0.0531 0.008129
whole band / band edge rate 2->1' at -0.5 V: 2.60
conduction / valence rate 2->1' at -0.5 V: 3.3e-09
gate / channel rate 2->1' at -3.5 V: 6.1e-08
gate depletion at -3.5 V: 0.165 V
nuclear tunnelling (60 meV phonon): rate x 1.99
k0 x 10 at -1.5 V: switching emission time x 0.9986
```
